**Complete reflection by a side-attached defect orbital**

A defect orbital of energy ε_d, coupled by v to one site of a one-channel chain with neighbour matrix element −t, gives T(E) = (E−ε_d)²/[(E−ε_d)²+γ²], where γ = v²/(2t sin k) and E = −2t cos k. The transmission at ε_d inside the band is therefore zero for every nonzero v. The program solves the site equations directly and asserts that they agree with this formula, that the wave has a node at the contact site, and that the zero survives in one disordered wire. It also asserts the shift of the zero by a second contact, the total transmission of 1 in a two-channel ladder, and the value η/(η+γ) left by phase loss of width η. Time evolution on a long closed chain is compared with the decay rate 2γ/ħ and with the transmission expected for a short and a long packet. The output shows that for v = 0.05 eV the half-width is 1.26 meV, and that the conductance with the Fermi level at ε_d is 0.963 G₀ at 300 K and 0.147 G₀ at 4 K, where G₀ = 2e²/h. The printed sizes of charging and lattice-driven level motion far exceed this width, so the numbers describe a one-electron model and not a real memory cell.

## Program and output

```python
"""
Result under test: a defect orbital (energy level, coupling v) attached to one
site of a one-channel wire (site energy 0, neighbour matrix element -t) gives
    T(E) = (E-level)^2 / ((E-level)^2 + gamma^2),  gamma = v^2/(2 t sin k),
with E = -2 t cos k. So T(level) = 0 for every nonzero v inside the band.
Energies are in eV and times in hbar/eV unless a printed label says otherwise.
The site equations are solved directly and compared with the derived formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import minimize_scalar

t = 1.0
level = 0.2
hbar_fs = const.hbar / const.e * 1e15          # eV fs
k_B = const.k / const.e                        # eV/K
G0 = 2 * const.e**2 / const.h                  # S


def wave_number(E):
    return np.arccos(-E / (2 * t))


def gamma_of(E, v):
    return v**2 / (2 * t * np.sin(wave_number(E)))


def scatter(E, defect_level, couplings, onsite=None, hops=None, M=2):
    """Solve the site equations on -M..M plus defect, unit wave from the left.
    couplings maps a site number to its matrix element with the defect."""
    n = 2 * M + 1
    onsite = np.zeros(n) if onsite is None else onsite
    hops = t * np.ones(n - 1) if hops is None else hops
    k = wave_number(E)
    A = np.zeros((n + 1, n + 1), complex)      # A = E - H with open ends
    idx = np.arange(n)
    A[idx, idx] = E - onsite
    A[idx[:-1], idx[1:]] = hops
    A[idx[1:], idx[:-1]] = hops
    A[0, 0] += t * np.exp(1j * k)
    A[n - 1, n - 1] += t * np.exp(1j * k)
    A[n, n] = E - defect_level
    for site, v in couplings.items():
        A[site + M, n] = A[n, site + M] = -v
    source = np.zeros(n + 1, complex)
    source[0] = 2j * t * np.sin(k) * np.exp(-1j * k * M)
    psi = np.linalg.solve(A, source)
    r = (psi[0] - np.exp(-1j * k * M)) * np.exp(-1j * k * M)
    tau = psi[n - 1] * np.exp(-1j * k * M)
    return r, tau, psi[M], psi[n]


# Transmission formula, amplitudes and flux conservation
for v in (0.5, 0.05, 0.005):
    for E in (-1.5, -0.3, level - 0.01, level + 0.001, 1.2):
        r, tau, _, _ = scatter(E, level, {0: v})
        g = gamma_of(E, v)
        assert abs(tau - (E - level) / (E - level + 1j * g)) < 1e-9
        assert abs(r - (tau - 1)) < 1e-9
        assert abs(abs(r)**2 + abs(tau)**2 - 1) < 1e-9

# Node, complete reflection and stored amplitude on resonance
k_res = wave_number(level)
speed = 2 * t * np.sin(k_res)                  # hbar * velocity / spacing
for v in (0.5, 0.05, 0.005, 1e-5):
    r, tau, psi0, psid = scatter(level, level, {0: v})
    assert abs(tau)**2 < 1e-18 and abs(psi0) < 1e-9
    assert abs(abs(psid) * v / speed - 1) < 1e-8
assert abs(abs(scatter(level, level + 1, {0: 0.0})[1])**2 - 1) < 1e-10

# The zero survives disorder in the wire
rng = np.random.default_rng(4)
M_dis = 8
onsite_dis = rng.uniform(-0.4, 0.4, 2 * M_dis + 1)
hops_dis = t * rng.uniform(0.85, 1.15, 2 * M_dis)
dis = dict(onsite=onsite_dis, hops=hops_dis, M=M_dis)
T_dis_bare = abs(scatter(level, level + 1, {0: 0.0}, **dis)[1])**2
T_dis_defect = abs(scatter(level, level, {0: 0.05}, **dis)[1])**2
assert T_dis_bare > 1e-3 and T_dis_defect < 1e-18

# A second attachment point moves the zero
v_main, v_second = 0.05, 0.005
gamma_main = gamma_of(level, v_main)
both = {0: v_main, 1: v_second}
found = minimize_scalar(
    lambda x: abs(scatter(level + x, level, both)[1])**2,
    bounds=(-0.5 * gamma_main, 0.5 * gamma_main), method="bounded",
    options={"xatol": 1e-10})
shift_zero = found.x
assert abs(shift_zero - v_main * v_second / t) < 1e-7 and found.fun < 1e-7
T_level_two_sites = abs(scatter(level, level, both)[1])**2
assert T_level_two_sites > 1e-3


# Two coupled chains: only one channel combination is blocked
def ladder_transmission(E, defect_level, v, rung=0.5):
    cross = np.array([[0.0, -rung], [-rung, 0.0]])
    eps, modes = np.linalg.eigh(cross)
    phases = np.exp(1j * np.arccos(-(E - eps) / (2 * t)))
    sigma = -t * modes @ np.diag(phases) @ modes.T
    H = np.zeros((7, 7), complex)
    for s in range(3):
        H[2*s:2*s+2, 2*s:2*s+2] = cross
    for j in range(4):
        H[j, j + 2] = H[j + 2, j] = -t
    H[6, 6] = defect_level
    H[2, 6] = H[6, 2] = v
    left, right = np.zeros((7, 7), complex), np.zeros((7, 7), complex)
    left[:2, :2] = sigma
    right[4:6, 4:6] = sigma
    G = np.linalg.inv(E * np.eye(7) - H - left - right)
    broad_l = 1j * (left - left.conj().T)
    broad_r = 1j * (right - right.conj().T)
    return np.trace(broad_l @ G @ broad_r @ G.conj().T).real


T_ladder_bare = ladder_transmission(level, level + 5, 0.0)
T_ladder = ladder_transmission(level, level, v_main)
assert abs(T_ladder_bare - 2) < 1e-9 and abs(T_ladder - 1) < 1e-9

# Phase loss on the defect, with equal re-emission to both sides
floors = {}
for eta in (1e-4, 1e-3):
    r, tau, _, _ = scatter(level, level - 1j * eta, {0: v_main})
    lost = 1 - abs(r)**2 - abs(tau)**2
    floors[eta] = abs(tau)**2 + lost / 2
    assert abs(floors[eta] - eta / (eta + gamma_main)) < 1e-9

# Time evolution on a long closed chain with the defect at its middle
half, v_time = 1000, 0.3
size = 2 * half + 1
H = np.zeros((size + 1, size + 1))
i = np.arange(size - 1)
H[i, i + 1] = H[i + 1, i] = -t
H[size, size] = level
H[half, size] = H[size, half] = v_time
energies, states = np.linalg.eigh(H)


def evolve(start, time):
    return states @ (np.exp(-1j * energies * time) * (states.T @ start))


gamma_time = gamma_of(level, v_time)
on_defect = np.zeros(size + 1)
on_defect[size] = 1
pop = [abs(evolve(on_defect, s)[size])**2 for s in (10.0, 30.0)]
decay_rate = np.log(pop[0] / pop[1]) / 20.0
assert abs(decay_rate / (2 * gamma_time) - 1) < 0.02   # finite-v corrections

sites = np.arange(-half, half + 1)
packets = {}
for width in (5, 100):
    wave = np.exp(-(sites + 500)**2 / (4 * width**2) + 1j * k_res * sites)
    wave /= np.linalg.norm(wave)
    final = evolve(np.append(wave, 0), 1000 / speed)
    passed = np.sum(abs(final[half + 1:size])**2)
    weights = abs(np.fft.fft(wave))**2 / size
    kk = 2 * np.pi * np.fft.fftfreq(size)
    top = ((-2 * t * np.cos(kk) - level) * 2 * t * np.sin(kk))**2
    expected = np.sum(weights * top / (top + v_time**4))
    assert abs(passed - expected) < 2e-3       # packet tails
    packets[width] = passed
assert packets[5] > 0.5 and packets[100] < 0.1


# Averages over energy of the directly solved transmission
def average_transmission(v, weight, span):
    g = gamma_of(level, v)
    u_max = np.arcsinh(span / g)
    u = np.linspace(-u_max, u_max, 1201)
    x = g * np.sinh(u)
    T = np.array([abs(scatter(level + d, level, {0: v})[1])**2 for d in x])
    return simpson(T * weight(x) * g * np.cosh(u), x=u)


def thermal(v, temperature):
    kT = k_B * temperature
    return average_transmission(
        v, lambda x: 1 / (4 * kT * np.cosh(x / (2 * kT))**2), 40 * kT)


couplings = (0.5, 0.05, 0.005)
warm = {v: thermal(v, 300.0) for v in couplings}
cold = {v: thermal(v, 4.0) for v in couplings}
low_T = np.pi**2 / 3 * (k_B * 4 / gamma_of(level, 0.5))**2
high_T = np.pi * gamma_of(level, 0.005) / (4 * k_B * 300)
assert abs(cold[0.5] / low_T - 1) < 0.01
assert abs((1 - warm[0.005]) / high_T - 1) < 0.01

bias = 0.1
T_bias = average_transmission(v_main, lambda x: np.ones_like(x) / bias,
                              bias / 2)

# Sizes of neglected effects, from rough typical inputs
radius_nm, eps_r = 0.3, 10.0
charging = const.e / (4 * np.pi * const.epsilon_0 * eps_r * radius_nm * 1e-9)
T_free = abs(scatter(level, level, {0: v_main})[1])**2
T_shifted = abs(scatter(level, level + charging, {0: v_main})[1])**2
T_spin = (T_free + T_shifted) / 2
phonon, reorganization = 0.05, 0.1
quanta = np.arange(400)
prob = np.exp(-quanta * phonon / (k_B * 300))
prob /= prob.sum()
level_rms = np.sqrt(reorganization * phonon * np.sum(prob * (2*quanta + 1)))
period_fs = 2 * np.pi * hbar_fs / phonon

print(f"hopping t = {t:.1f} eV, band from {-2*t:.1f} to {2*t:.1f} eV")
print(f"defect level = {level:.1f} eV, k there = {k_res:.4f} rad per site")
print(f"2 t sin k at the level = {speed:.4f} eV")
print(f"conductance quantum G0 = {G0*1e6:.2f} microsiemens")
print(f"kT = {k_B*300e3:.2f} meV at 300 K, {k_B*4e3:.4f} meV at 4 K")
for v in couplings:
    g = gamma_of(level, v)
    _, tau, _, psid = scatter(level, level, {0: v})
    T_half = abs(scatter(level + g, level, {0: v})[1])**2
    print(f"coupling v = {v:.3f} eV:")
    print(f"  half-width gamma = {g*1e3:.5g} meV")
    print(f"  residence time hbar/(2 gamma) = {hbar_fs/(2*g):.4g} fs")
    print(f"  |psi_d|^2 for unit incident amplitude = {abs(psid)**2:.5g}")
    print(f"  T at level = {abs(tau)**2:.1e}, at level+gamma = {T_half:.4f}")
    print(f"  G/G0 at 300 K = {warm[v]:.5f}, at 4 K = {cold[v]:.4g}")
print(f"low-T law, v=0.5 eV, 4 K: G/G0 = {low_T:.4g}")
print(f"high-T law, v=0.005 eV, 300 K: 1-G/G0 = {high_T:.4g}")
print(f"same from direct integration: 1-G/G0 = {1-warm[0.005]:.4g}")
print(f"disordered wire at level: T = {T_dis_bare:.4f} without defect")
print(f"disordered wire at level: T = {T_dis_defect:.1e} with v=0.05 eV")
print(f"time test v = {v_time} eV: gamma = {gamma_time*1e3:.2f} meV")
print(f"  residence time = {hbar_fs/(2*gamma_time):.2f} fs")
print(f"  decay rate / (2 gamma/hbar) = {decay_rate/(2*gamma_time):.4f}")
for width, passed in packets.items():
    print(f"  packet rms length {width} sites, rms duration "
          f"{width*hbar_fs/speed:.2f} fs: transmitted {passed:.4f}")
print("neglected effects for v = 0.05 eV:")
print(f"  0.1 V bias window at 0 K: mean T = {T_bias:.4f}")
print(f"  second-site coupling {v_second} eV: zero moves by "
      f"{shift_zero*1e3:.4f} meV")
print(f"  T at the old level then = {T_level_two_sites:.4f}")
print(f"  two channels: total T = {T_ladder_bare:.4f} bare, "
      f"{T_ladder:.4f} at level")
for eta, floor in floors.items():
    print(f"  phase-loss width eta = {eta*1e3:.1f} meV: T = {floor:.4f}")
print(f"  rough radius {radius_nm} nm, permittivity {eps_r:.0f}: "
      f"charging = {charging:.3f} eV")
print(f"  static one-spin occupation: spin-averaged T at level = {T_spin:.4f}")
print(f"  rough phonon {phonon*1e3:.0f} meV: period = {period_fs:.1f} fs")
print(f"  rough reorganization energy {reorganization} eV: "
      f"rms level motion at 300 K = {level_rms*1e3:.1f} meV")
print("all tests passed")
```

It prints:

```
hopping t = 1.0 eV, band from -2.0 to 2.0 eV
defect level = 0.2 eV, k there = 1.6710 rad per site
2 t sin k at the level = 1.9900 eV
conductance quantum G0 = 77.48 microsiemens
kT = 25.85 meV at 300 K, 0.3447 meV at 4 K
coupling v = 0.500 eV:
  half-width gamma = 125.63 meV
  residence time hbar/(2 gamma) = 2.62 fs
  |psi_d|^2 for unit incident amplitude = 15.84
  T at level = 1.3e-32, at level+gamma = 0.4958
  G/G0 at 300 K = 0.09734, at 4 K = 2.476e-05
coupling v = 0.050 eV:
  half-width gamma = 1.2563 meV
  residence time hbar/(2 gamma) = 262 fs
  |psi_d|^2 for unit incident amplitude = 1584
  T at level = 1.2e-32, at level+gamma = 0.5000
  G/G0 at 300 K = 0.96282, at 4 K = 0.1465
coupling v = 0.005 eV:
  half-width gamma = 0.012563 meV
  residence time hbar/(2 gamma) = 2.62e+04 fs
  |psi_d|^2 for unit incident amplitude = 1.584e+05
  T at level = 2.5e-32, at level+gamma = 0.5000
  G/G0 at 300 K = 0.99962, at 4 K = 0.9719
low-T law, v=0.5 eV, 4 K: G/G0 = 2.477e-05
high-T law, v=0.005 eV, 300 K: 1-G/G0 = 0.0003817
same from direct integration: 1-G/G0 = 0.0003816
disordered wire at level: T = 0.3418 without defect
disordered wire at level: T = 5.3e-34 with v=0.05 eV
time test v = 0.3 eV: gamma = 45.23 meV
  residence time = 7.28 fs
  decay rate / (2 gamma/hbar) = 1.0085
  packet rms length 5 sites, rms duration 1.65 fs: transmitted 0.7598
  packet rms length 100 sites, rms duration 33.08 fs: transmitted 0.0427
neglected effects for v = 0.05 eV:
  0.1 V bias window at 0 K: mean T = 0.9612
  second-site coupling 0.005 eV: zero moves by 0.2500 meV
  T at the old level then = 0.0388
  two channels: total T = 2.0000 bare, 1.0000 at level
  phase-loss width eta = 0.1 meV: T = 0.0737
  phase-loss width eta = 1.0 meV: T = 0.4432
  rough radius 0.3 nm, permittivity 10: charging = 0.480 eV
  static one-spin occupation: spin-averaged T at level = 0.5000
  rough phonon 50 meV: period = 82.7 fs
  rough reorganization energy 0.1 eV: rms level motion at 300 K = 81.8 meV
all tests passed
```
